**Sensitivity of the low-frequency capacitance method to interface states**

A relative error $\eta$ in the low-frequency capacitance $C_{lf}$ produces a false interface-state density $\delta D_{it}=(C_{ox}/q)\,\eta r/(1-r)^2$ to first order, where $C_{ox}$ is the oxide capacitance per area, $q$ the elementary charge and $r=C_{lf}/C_{ox}$. The program simulates a model p-type capacitor from its semiconductor and trap charges and obtains capacitances by finite differences. It asserts that the trap density which raises $C_{lf}$ by one percent agrees with the linear and finite-error formulas at $r=0.5$, and with the finite-error formula at $r=0.3$ and $0.7$, within stated tolerances. It also asserts the recovery of a known trap density, the scaling with oxide capacitance, and the effects of oxide, common-gain and independent random errors. For 1 µF/cm², $r=0.5$ and a one percent error, the output gives $1.25\times10^{11}$ cm⁻² eV⁻¹ from the linear formula and $1.26\times10^{11}$ cm⁻² eV⁻¹ from the simulated device. Doubling the oxide capacitance lowers the limit to $9.4\times10^{10}$ cm⁻² eV⁻¹ at the same semiconductor state, but raises it to $2.5\times10^{11}$ cm⁻² eV⁻¹ at the same ratio.

## Check in Python

```python
# Result under test: a relative error eps in the low-frequency capacitance C_lf
# of a metal-oxide-semiconductor capacitor produces a false trap density
#     dD = (C_ox/q) * eps * r / (1-r)^2 ,   r = C_lf/C_ox .
# C_ox: oxide capacitance, C_s: semiconductor capacitance (F/cm^2),
# D: interface-state density (1/(cm^2 eV)), q: elementary charge (C),
# psi: surface potential (V). The device is simulated from its charges;
# capacitances are finite differences of gate charge against gate voltage.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

q = const.e
eps0 = const.epsilon_0 * 1e-2          # F/cm
temperature = 300.0                    # K
vt = const.k * temperature / q         # thermal voltage, V
eps_rel, doping, n_i, gap = 12.0, 1e18, 1e10, 1.1
phi_f = vt * np.log(doping / n_i)
C_OX = 1e-6                            # F/cm^2
ERR = 0.01
n_levels = 2000
level_width = gap / n_levels
levels = -gap / 2 + (np.arange(n_levels) + 0.5) * level_width


def semiconductor_charge(psi):
    """First integral of Poisson's equation, p-type, Boltzmann carriers."""
    u = psi / vt
    majority = np.expm1(-u) + u
    minority = (n_i / doping) ** 2 * (np.expm1(u) - u)
    scale = np.sqrt(2 * q * eps_rel * eps0 * doping * vt)
    return -np.sign(psi) * scale * np.sqrt(majority + minority)


def trap_charge(psi, density):
    """Charge of uniformly distributed levels, up to a constant."""
    fermi_level = psi - phi_f          # from midgap at the surface, eV
    occupation = 1 / (1 + np.exp((levels - fermi_level) / vt))
    return -q * density * level_width * occupation.sum()


def capacitance(psi, density, c_ox=C_OX, traps_follow=True):
    h = 1e-4
    d_charge = -(semiconductor_charge(psi + h) - semiconductor_charge(psi - h))
    if traps_follow:
        d_charge -= trap_charge(psi + h, density) - trap_charge(psi - h, density)
    d_voltage = 2 * h + d_charge / c_ox
    return d_charge / d_voltage


def behind_oxide(c, c_ox=C_OX):
    return c * c_ox / (c_ox - c)


def extract(c_lf, c_s, c_ox=C_OX):
    return (behind_oxide(c_lf, c_ox) - c_s) / q


def linear_limit(r, err=ERR, c_ox=C_OX):
    return c_ox / q * err * r / (1 - r) ** 2


def finite_limit(r, err=ERR, c_ox=C_OX):
    return c_ox / q * err * r / ((1 - r) * (1 - r - err * r))


def psi_for_ratio(r, density):
    return brentq(lambda p: capacitance(p, density) / C_OX - r, 1e-3, 0.7,
                  xtol=1e-13)


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Trap-free device at r = 0.5, then the density that raises C_lf by 1 percent
psi0 = psi_for_ratio(0.5, 0.0)
c0 = capacitance(psi0, 0.0)
c_s0 = behind_oxide(c0)
d_detect = brentq(lambda d: capacitance(psi0, d) / c0 - 1 - ERR, 1e9, 1e12)
limit = linear_limit(0.5)
limit_finite = finite_limit(0.5)
# the levels end at the band edges, which costs about 0.1 percent of C_it
assert close(d_detect, limit_finite, 2e-3)
# the linear law omits terms of relative size eps*r/(1-r)
assert close(d_detect, limit, 0.02)
rise_at_limit = capacitance(psi0, limit) / c0 - 1
assert close(rise_at_limit, ERR, 0.02)

# Device with known traps: recovery, and error independent of the division
D_TRUE = 5e11
psi1 = psi_for_ratio(0.5, D_TRUE)
c_lf = capacitance(psi1, D_TRUE)
c_hf = capacitance(psi1, D_TRUE, traps_follow=False)
c_s1 = behind_oxide(c_hf)
d_found = extract(c_lf, c_s1)
assert close(d_found, D_TRUE, 2e-3)
shift_traps = extract(c_lf * (1 + ERR), c_s1) - d_found
assert close(shift_traps, limit, 0.03)

# Dependence on the capacitance ratio, from simulated devices
ratio_rows = []
for r in (0.3, 0.5, 0.7):
    p = psi_for_ratio(r, 0.0)
    base = capacitance(p, 0.0)
    needed = brentq(lambda d: capacitance(p, d) / base - 1 - ERR, 1e9, 3e12)
    # near flat band the Fermi level is closer to the band edge
    assert close(needed, finite_limit(r), 0.06)
    ratio_rows.append((r, p, linear_limit(r), needed))

# Doubled oxide capacitance, same semiconductor state or same ratio
c_double = capacitance(psi0, 0.0, c_ox=2 * C_OX)
same_state = (extract(c_double * (1 + ERR), c_s0, 2 * C_OX)
              - extract(c_double, c_s0, 2 * C_OX))
assert close(same_state, ERR * c_s0 * (1 + c_s0 / (2 * C_OX)) / q, 0.03)
same_ratio = linear_limit(0.5, c_ox=2 * C_OX)
ghost_ratio = (extract(C_OX * (1 + ERR), 0, 2 * C_OX)
               - extract(C_OX, 0, 2 * C_OX))
assert close(ghost_ratio, same_ratio, 0.03)
assert same_state < limit < same_ratio

# One percent of C_ox instead of one percent of C_lf
full_scale = extract(c0 + ERR * C_OX, c_s0) - extract(c0, c_s0)
assert close(full_scale, 2 * limit, 0.04)

# Oxide error and common gain error, C_s known independently
g = 1 + ERR
oxide_shift = extract(c_lf, c_s1, g * C_OX) - d_found
assert close(oxide_shift, -ERR * C_OX / q, 0.03)
gain_shift = extract(g * c_lf, c_s1, g * C_OX) - d_found
assert close(gain_shift, ERR * behind_oxide(c_lf) / q, 1e-6)


# C_s taken from the high-frequency capacitance
def high_low(lf, hf, c_ox=C_OX):
    return extract(lf, behind_oxide(hf, c_ox), c_ox)


hl_gain = high_low(g * c_lf, g * c_hf, g * C_OX) / d_found
assert close(hl_gain, g, 1e-6)
hl_oxide = high_low(c_lf, c_hf, g * C_OX) - d_found
c_p1 = behind_oxide(c_lf)
assert close(hl_oxide, -ERR * (c_p1**2 - c_s1**2) / C_OX / q, 0.04)
assert abs(hl_oxide) < 0.25 * abs(oxide_shift)
rng = np.random.default_rng(7)
noise = rng.normal(0, ERR, (2, 200000))
spread = np.std(high_low(c0 * (1 + noise[0]), c0 * (1 + noise[1])))
assert close(spread, np.sqrt(2) * limit, 0.02)

sio2_rel = 3.9
thickness = sio2_rel * eps0 / C_OX * 1e7
u_d = "cm^-2 eV^-1"
print("INPUTS")
print(f"oxide capacitance: {C_OX*1e6:.2f} uF/cm^2")
print(f"relative error of C_lf: {ERR*100:.1f} percent")
print(f"temperature: {temperature:.0f} K")
print(f"model semiconductor relative permittivity: {eps_rel:.1f}")
print(f"acceptor doping: {doping:.1e} cm^-3")
print(f"intrinsic density: {n_i:.1e} cm^-3")
print(f"band gap: {gap:.2f} eV")
print(f"SiO2 relative permittivity used: {sio2_rel:.1f}")
print(f"equivalent SiO2 thickness: {thickness:.2f} nm")
print("BASIC ESTIMATE AT RATIO 0.5")
print(f"C_ox/q: {C_OX/q:.3e} {u_d}")
print(f"surface potential, trap-free: {psi0:.4f} V")
print(f"Fermi level above valence edge: {gap/2-phi_f+psi0:.3f} eV")
print(f"low-frequency capacitance: {c0*1e6:.4f} uF/cm^2")
print(f"semiconductor capacitance: {c_s0*1e6:.4f} uF/cm^2")
print(f"error in C_lf: {ERR*c0*1e6:.4f} uF/cm^2")
print(f"resulting error in C_p: {limit*q*1e6:.4f} uF/cm^2")
print(f"linear limit: {limit:.3e} {u_d}")
print(f"linear limit, SI: {limit*1e4/q:.3e} m^-2 J^-1")
print(f"finite-error limit: {limit_finite:.3e} {u_d}")
print(f"simulated density for 1 percent rise: {d_detect:.3e} {u_d}")
print(f"simulated rise at linear limit: {rise_at_limit*100:.3f} percent")
print(f"error if 1 percent of C_ox: {full_scale:.3e} {u_d}")
print("OTHER RATIOS: r, psi (V), linear limit, simulated limit", u_d)
for r, p, lin, sim in ratio_rows:
    print(f"{r:.1f}  {p:.4f}  {lin:.3e}  {sim:.3e}")
print("DOUBLED OXIDE CAPACITANCE")
print(f"same semiconductor state: {same_state:.3e} {u_d}")
print(f"same ratio 0.5, linear: {same_ratio:.3e} {u_d}")
print("DEVICE WITH TRAPS, RATIO 0.5")
print(f"true density: {D_TRUE:.3e} {u_d}")
print(f"recovered density: {d_found:.3e} {u_d}")
print(f"high-frequency capacitance: {c_hf*1e6:.4f} uF/cm^2")
print(f"semiconductor capacitance: {c_s1*1e6:.4f} uF/cm^2")
print(f"shift, C_lf +1 percent: {shift_traps:.3e} {u_d}")
print(f"shift, C_ox +1 percent, C_s known: {oxide_shift:.3e} {u_d}")
print(f"shift, common gain, C_s known: {gain_shift:.3e} {u_d}")
print(f"shift, C_ox +1 percent, high-low: {hl_oxide:.3e} {u_d}")
print(f"density factor, common gain, high-low: {hl_gain:.4f}")
print("TRAP-FREE DEVICE, INDEPENDENT 1 PERCENT RANDOM ERRORS")
print(f"high-low standard deviation: {spread:.3e} {u_d}")
print("finished without a failed check")
```

Printed output:

```
INPUTS
oxide capacitance: 1.00 uF/cm^2
relative error of C_lf: 1.0 percent
temperature: 300 K
model semiconductor relative permittivity: 12.0
acceptor doping: 1.0e+18 cm^-3
intrinsic density: 1.0e+10 cm^-3
band gap: 1.10 eV
SiO2 relative permittivity used: 3.9
equivalent SiO2 thickness: 3.45 nm
BASIC ESTIMATE AT RATIO 0.5
C_ox/q: 6.242e+12 cm^-2 eV^-1
surface potential, trap-free: 0.1080 V
Fermi level above valence edge: 0.182 eV
low-frequency capacitance: 0.5000 uF/cm^2
semiconductor capacitance: 1.0000 uF/cm^2
error in C_lf: 0.0050 uF/cm^2
resulting error in C_p: 0.0200 uF/cm^2
linear limit: 1.248e+11 cm^-2 eV^-1
linear limit, SI: 7.791e+33 m^-2 J^-1
finite-error limit: 1.261e+11 cm^-2 eV^-1
simulated density for 1 percent rise: 1.262e+11 cm^-2 eV^-1
simulated rise at linear limit: 0.989 percent
error if 1 percent of C_ox: 2.548e+11 cm^-2 eV^-1
OTHER RATIOS: r, psi (V), linear limit, simulated limit cm^-2 eV^-1
0.3  0.4893  3.821e+10  3.838e+10
0.5  0.1080  1.248e+11  1.262e+11
0.7  0.0076  4.855e+11  5.184e+11
DOUBLED OXIDE CAPACITANCE
same semiconductor state: 9.409e+10 cm^-2 eV^-1
same ratio 0.5, linear: 2.497e+11 cm^-2 eV^-1
DEVICE WITH TRAPS, RATIO 0.5
true density: 5.000e+11 cm^-2 eV^-1
recovered density: 4.998e+11 cm^-2 eV^-1
high-frequency capacitance: 0.4791 uF/cm^2
semiconductor capacitance: 0.9199 uF/cm^2
shift, C_lf +1 percent: 1.261e+11 cm^-2 eV^-1
shift, C_ox +1 percent, C_s known: -6.119e+10 cm^-2 eV^-1
shift, common gain, C_s known: 6.242e+10 cm^-2 eV^-1
shift, C_ox +1 percent, high-low: -9.366e+09 cm^-2 eV^-1
density factor, common gain, high-low: 1.0100
TRAP-FREE DEVICE, INDEPENDENT 1 PERCENT RANDOM ERRORS
high-low standard deviation: 1.764e+11 cm^-2 eV^-1
finished without a failed check
```
